# Why a full hydroxyl layer stabilises oxygen-terminated MgO(111)

**Q:** My magnesium oxide films grow along [111] with water as the oxygen source. I am told that the oxygen face should be electrostatically impossible, and that hydroxyl rescues it. What is wrong with the bare face?

**A:** Start with an ideal film of formal ions. Along [111] the crystal is a stack of planes, alternately O$^{2-}$ and Mg$^{2+}$, with equal spacing $h=a/(2\sqrt3)$. Each plane has one ion per surface cell of area $A=\sqrt3a^2/4$. A rough lattice constant $a=0.421$ nm gives $h=0.1215$ nm and $A=0.0767$ nm$^2$.

Let $z$ run from the outer oxygen plane into the film, and let the other face end in magnesium. The film is neutral and no outside field is applied, so the laterally averaged field vanishes in the vacuum on both sides. If $Q(z)$ is the charge per cell lying below $z$, with the vacuum below the oxygen face included, Gauss's law gives

$$E(z)=\frac{Q(z)}{\varepsilon_0A}.$$

Here $e>0$ is the elementary charge. After the first oxygen plane $Q=-2e$. After the next magnesium plane $Q=0$, then $-2e$ again, and so on. The potential obeys $d\phi/dz=-E$, so it rises across every O-to-Mg gap and is flat across every Mg-to-O gap. With

$$K=\frac{eh}{\varepsilon_0A}=28.65\ \text{V},$$

the rise per Mg–O pair is $2K=57.31$ V. Nothing reverses it, so $N$ pairs give $2KN$. That is the divergence: a potential growing in proportion to thickness.

The mean of $Q$ over one period is $-e$, not $-2e$. The mean field therefore has magnitude $e/(\varepsilon_0A)$, or 2358 MV/cm, and corresponds to a surface charge density $e/A=208.8$ $\mu$C/cm$^2$.

**Q:** Those planes are not smooth sheets. Does the result survive when the ions are points?

**A:** Yes. Lateral structure produces potentials that decay exponentially away from each plane, while the average part carries the growth. I compared the formula with a direct Coulomb sum over point ions in a film of seven pairs. The planes were discs of radius 40 and 80 nm, and the leading error, proportional to the inverse radius, was removed by extrapolation. Between equivalent oxygen sites one period apart, in the middle of the film, the sum gives 57.31 V.

**Q:** What outer charge would stop the growth?

**A:** Let the outer oxygen plane carry $-Se$ and leave the inner planes at $\pm2e$. To see where the factor of one half comes from, allow unequal gaps: $R_1$ from O to Mg and $R_2$ from Mg to O. In the first gap $Q=-Se$, and in the second $Q=(2-S)e$. The change of potential over one period is

$$\Delta\phi=-\int E\,dz=\frac{e}{\varepsilon_0A}\left[SR_1-(2-S)R_2\right].$$

Setting the bracket to zero gives $S(R_1+R_2)=2R_2$, hence

$$S=\frac{2R_2}{R_1+R_2}.$$

Equal gaps give $S=1$, half the formal charge of a full oxygen plane. The half thus belongs to the equal spacing, not to polar surfaces in general. With $R_1=1.5h$ and $R_2=0.5h$ the formula asks for $S=0.50$, and the point-ion sum with that charge indeed shows no rise per period.

The opposite face must carry the matching charge, $+Se$ on its outer magnesium plane. Otherwise the film is not neutral, and the assumption of zero field in both vacuum regions fails.

**Q:** And this is where the proton enters?

**A:** One proton on each surface oxygen turns O$^{2-}$ into OH$^-$. The outer region then has charge $-2e+e=-e$, which is $S=1$. On the magnesium face, one OH$^-$ per cell changes the outer $+2e$ into $+e$. A proton and a hydroxide ion make one water molecule, so one H$_2$O per cell serves the two faces together.

For a fraction $\theta$ of the full layer on both faces, $S=2-\theta$. With equal gaps,

$$\Delta\phi=K[S-(2-S)]=2K(S-1)=2K(1-\theta).$$

This holds while no electrons cross the film. At $\theta=1/2$ it predicts $K=28.65$ V per pair. The point-ion sum, with alternate rows hydroxylated, gives 28.65 V. At $\theta=1$ the sum gives zero to the four decimals printed.

**Q:** So the potential is cancelled completely?

**A:** Its growing part is. A finite step at the surface generally remains, and its size depends on the positions of the outermost planes, the proton layer included. Take the vacuum potential as zero, let $d$ be the height of hydrogen above oxygen, and write the outermost O–Mg gap as $gh$. Follow the planes inwards:

- Between H and O, $Q=+e$, so the potential falls by $Kd/h$. At the oxygen plane $\phi=-Kd/h$.
- Across the outer gap $Q=-e$, so it rises by $gK$. At the first magnesium plane $\phi=K(g-d/h)$.
- Across the next gap $Q=+e$, so it falls by $K$. At the second oxygen plane $\phi=K(g-1-d/h)$.

From there it zigzags between the last two values. The average of a straight-line zigzag is the midpoint,

$$\bar\phi=K\left(g-\frac12-\frac dh\right).$$

No thickness appears. For $d=0.096$ nm, $d/h=0.790$, and an unrelaxed surface with $g=1$ gives $28.65(0.5-0.790)=-8.31$ V. The point-ion sum gives the same value. If the outer planes move inwards so that $g=0.9$, the step becomes $-11.17$ V, while the rise per pair stays zero. Relaxation changes the step and leaves the interior field alone.

These steps are for unscreened formal charges. Electronic polarisation changes them, so they should not be read as work-function shifts.

The local potentials that bind the ions also remain. In the hydroxylated film the oxygen and magnesium sites differ by 47.82 V. In the infinite crystal the difference is $4M$ times the potential of one elementary charge at the distance $a/2$, where $M$ is the Madelung constant. A separate sum over a finite cube gives $M=1.74757$ (the converged value is 1.74756) and again 47.82 V. The interior of the hydroxylated film is therefore electrostatically bulk-like.

**Q:** But real MgO is partly covalent. If magnesium does not carry exactly $+2e$, why should a whole proton be the right amount?

**A:** Because the field is set by the macroscopic charge of the whole end region, not by the charge assigned to one ion. Define this end charge by adding all plane charges $q_l$ up to an interior plane $m$, with half weight for the last one:

$$C=\sum_{l<m}q_l+\frac{q_m}{2}.$$

This is the charge after averaging over one period. For formal ions, stopping at an oxygen plane gives $0-1=-1$, and stopping at a magnesium plane gives $-2+1=-1$, in units of $e$.

Now let the electrons spread. Suppose that the bulk is insulating, that its valence states are filled, and that it has inversion symmetry about each oxygen plane. Describe the filled bands by localised orbitals grouped around the oxygens. The electrons that distinguish O$^{2-}$ from a neutral reference then form a group of charge $-2e$, whose centre lies on the oxygen plane by symmetry, however much of it reaches the magnesium.

Since $C$ does not depend on $m$ in the bulk, I may average it over many successive $m$. This counts the charge with a weight $w(z)$ that falls linearly from 1 to 0 over a long distance. For an orbital group of density $\rho$, charge $q$ and centre $z_0$, lying on the linear part,

$$\int w\rho\,dz=w(z_0)q+w'\int(z-z_0)\rho\,dz=w(z_0)q.$$

The last integral vanishes by the definition of the centre. Groups near the two ends of the ramp make an error that goes to zero as the ramp is lengthened. Groups near the surface may be badly distorted, but they lie where $w=1$ and count in full. The end charge is therefore that of the formal ions, $-e$, provided the surface adds no partly filled band and no extra filled or empty one.

The added proton brings charge $+e$. It can pull an existing electron pair into an O–H bond, but this moves charge within the end region and does not change its total. The result is zero.

**Q:** Can you show that in a case where the ions really are not formal?

**A:** I used a simple tight-binding film, with one orbital per ion and the three-neighbour geometry between adjacent (111) planes. The Mg orbital lies 7.8 eV above the O orbital and the Mg–O hopping is 1.0 eV. The bulk magnesium charge is then $1.876e$. The bare end with filled valence states has charge $-1.00000e$, and adding the proton gives $0.00000e$. The O–H hopping was 3.0 eV and the H level 9.8 eV above the O level. The same end charges, to within $10^{-4}e$, were found for Mg–O hoppings of 0.5 and 1.5 eV, with and without a 1 eV shift of the outer oxygen level.

The condition of inversion symmetry matters. When the successive hoppings alternate between 1.3 and 0.7 eV, the orbital centres leave the oxygen planes and the bare end charge becomes $-0.9581e$. One proton would then overcompensate it by about $0.04e$.

**Q:** Still, a bare film cannot have a potential of hundreds of volts across it. What would it do?

**A:** It would move electrons. The potential is low at the oxygen face, so electron energies are high there. They are low at the magnesium face. Once the potential energy difference reaches the band gap $E_g$, valence electrons at the oxygen face can lower their energy by entering conduction states at the magnesium face.

A small energy model shows how much moves. Let $x$ electrons per cell cross a film of thickness $L$. The end charges become $\mp(1-x)e$, and with relative permittivity $\varepsilon_r$ the field is $(1-x)e/(\varepsilon_0\varepsilon_rA)$. The field energy per cell is

$$\frac12\varepsilon_0\varepsilon_rE^2AL=\frac{(1-x)^2V_1}{2},\qquad V_1=\frac{e^2L}{\varepsilon_0\varepsilon_rA}.$$

If each electron costs $E_g$ to transfer, then relative to a film with neither field nor carriers,

$$U(x)=xE_g+\frac{(1-x)^2V_1}{2}.$$

The derivative is $E_g-(1-x)V_1$, and the second derivative $V_1$ is positive, so the stationary point is a minimum. For $V_1>E_g$ it lies at

$$1-x=\frac{E_g}{V_1}.$$

Substitution gives

$$U=E_g-\frac{E_g^2}{V_1}+\frac{E_g^2}{2V_1}=E_g-\frac{E_g^2}{2V_1}.$$

The remaining energy drop across the film is $(1-x)V_1=E_g$, whatever the thickness. For $V_1<E_g$ the minimum is at $x=0$, where $U=V_1/2$.

**Q:** How thick is that threshold for MgO?

**A:** With rough values $E_g=7.8$ eV and $\varepsilon_r=9.8$, the screened field is $2358/9.8=241$ MV/cm, or 24.1 V/nm. The gap closes at $7.8/24.1=0.32$ nm, the thickness of about 1.3 Mg–O pairs. A continuum permittivity is doubtful at that scale, so take this as an order of magnitude.

For a 5 nm film $V_1=120.3$ eV. Then $x=1-7.8/120.3=0.935$, and

$$U=7.8-\frac{7.8^2}{2(120.3)}=7.55\ \text{eV per cell}.$$

The field left in this film is $7.8/5=1.56$ V/nm, or 15.6 MV/cm. That is still above a rough breakdown field of 10 MV/cm, so the result is an energy balance and not a description of a working insulator.

The estimate charges the bulk gap for each electron. It leaves out band filling: when nearly one electron per cell moves, states away from the band edges are emptied and filled, and this raises $U$ by an amount set by the widths of the surface bands. A second correction acts the other way. The carriers sit at the faces, where surface levels may lie inside that gap, and the relevant $E_g$ is then smaller. With 5.8 eV in place of 7.8 eV, for example, $U$ would be 5.66 eV.

As $L$ grows, $x$ tends to 1 and, with this fixed cost per electron, $U$ tends to $E_g$. A bare thick film thus also reaches the halved outer charge, but does so with nearly one hole per surface oxygen and one electron per surface magnesium.

The tight-binding film supports this picture. I made a uniform field consistent with the charge it moves, with the ions fixed, no added lattice screening and the occupations smeared by 0.05 eV (a smearing of 0.015 eV lowers the drop by about 0.02 V). The total drop was about 8.3 V for 6 pairs and 8.2 V for 12. With immobile charges it would have doubled. The end charge left over fell from $-0.0263e$ to $-0.0125e$. The drop stays close to the gap of 7.8 eV, slightly above it.

**Q:** Then both the bare and the hydroxylated film avoid the divergence. What exactly does hydroxyl improve?

**A:** It supplies the compensating charge without holes or conduction electrons. Counting atoms makes this plain. A hydrogen atom brings a proton and an electron. The electron fills the hole on a surface oxygen, and the proton keeps the end charge compensated. A neutral OH group on the magnesium face takes up the conduction electron there and becomes OH$^-$. All shells are closed.

A film with oxygen on both faces shows the same point. It has $N$ magnesium and $N+1$ oxygen planes. Neutrality and symmetry forbid a mean interior field even when it is bare. But the magnesium supplies $2N$ electrons per cell, while the oxygens need $2N+2$ to close their shells. Two are missing, one at each face, and two hydrogen atoms supply them. In the tight-binding model such a hydroxylated film with 12 magnesium planes has filled shells and keeps the 7.80 eV gap put in for the bulk. That value depends on the chosen H level: a low enough level would place an empty O–H state inside the gap and make it smaller.

Treating one face is not enough. If hydrogen atoms cover the oxygen face of a film whose magnesium face stays bare, the holes are filled but the conduction electrons at the far face remain.

**Q:** Water also has entropy in the gas. Could heating or purging remove the layer?

**A:** Compare the two films at fixed temperature $T$ and water pressure $p$. Let $E_b$ be the energy released per H$_2$O when a bare pair of faces becomes hydroxylated, and write the chemical potential of water as its zero-temperature energy plus $\Delta\mu$. Neglecting changes in the vibrational free energy of the solid, the free energy of hydroxylation is

$$\Delta G=-E_b-\Delta\mu.$$

The hydroxylated pair is favoured when $E_b>-\Delta\mu$. The right-hand side is the price of taking a molecule from the gas.

For an ideal gas of $n$ molecules in volume $V$, $\mu=-kT\ln(q/n)$, where $q=Vq_{\rm rot}/\Lambda^3$ and $\Lambda=h_P/\sqrt{2\pi m kT}$. Here $h_P$ is Planck's constant and $m$ the molecular mass. Since $V/n=kT/p$,

$$-\Delta\mu=kT\ln\left(\frac{kT}{p\Lambda^3}q_{\rm rot}\right).$$

At 500 K the classical rotational factor is 93.2, and an explicit sum over rotational levels gives 94.0. At 0.1 Torr the price is 1.28 eV. The bending vibration, with a rough quantum of 1600 cm$^{-1}$, would add 0.43 meV. Lowering the pressure tenfold at fixed temperature adds $kT\ln10$, about 0.1 eV.

Now write $E_b=U-W$. Here $U=7.55$ eV is the compensation energy no longer needed, and $W$ is the net cost of everything else: splitting the water, attaching its parts, and relaxing the surface. Hydroxyl wins over the bare pair if $W<7.55-1.28=6.27$ eV. The vibrations of the solid, neglected above, could move this limit by one or two tenths of an eV. I have not calculated $W$, which may be negative. In this model, with the bulk gap, the electronic term is several times the gas price. The comparison does not give an adsorption energy.

**Q:** How closely does this describe a film in my reactor?

**A:** The lattice constant, gap and permittivity are rough values for bulk MgO, and 500 K with 0.1 Torr of water is a plausible deposition condition. The model assumes flat (1×1) faces, a single orientation and complete hydroxyl coverage, in a free-standing film with water on both faces. A film on a substrate has one buried face, where the interface must supply the compensating charge instead. Real films have steps, grains and missing groups. Suppose that a fraction $f$ of the protons is missing on the oxygen face, that the same fraction of hydroxide ions is missing on the magnesium face, and that no electrons move. The screened field is then $241f$ MV/cm. Water that leaves from a single face is different: it takes two protons and one O$^{2-}$, so the end charge does not change. A rough breakdown field of 10 MV/cm is reached at $f=4.2\%$; with 10% missing the formula gives 24 MV/cm. Electron transfer across the 5 nm film begins in the energy model when $fV_1>E_g$, at $f=7.8/120.3=6.5\%$. Thermal carriers of the pure crystal do not help at 500 K while $f$ is well below this threshold. Without a field their factor $\exp(-E_g/2kT)$ is below $10^{-38}$. Across the charged film, a hole at one face and an electron at the other cost only about $E_g-fV_1$. At the breakdown field the drop across 5 nm is 5.0 V, so this cost is 2.8 eV, and the factor $\exp[-(E_g-fV_1)/2kT]$ is still only about $10^{-14}$, but it rises steeply towards the threshold. Defects and impurities could supply charge and are left out.

Reconstruction is the larger omission. A surface can also change its outer charge by losing or rearranging ions, without water and without carriers. For example, let the outermost oxygen plane be one quarter filled and the magnesium plane below it three quarters filled. Stopping at the next oxygen plane, the end charge is $-0.5+1.5-1=0$ in units of $e$. Such a face needs no carriers, but it pays for its missing and displaced ions. The comparison with the bare pair therefore does not show whether hydroxyl wins over it. Deciding between them needs the energies of the actual structures.

**Q:** In the next half-cycle the magnesium precursor consumes my hydroxyls. Does the instability return?

**A:** Not from the exchange itself. If a neutral precursor MgL$_2$, with L$^-$ a ligand, replaces a proton and releases neutral HL, the surface loses H$^+$ and gains (MgL)$^+$. Both carry $+e$, so the formal compensation is preserved. The surface step changes, because the new charge sits at another height. What would bring the field back is a net loss of compensating charge from the end regions, and the film would then have to find its compensation in carriers, defects or reconstruction. The numerical output below lists the main values used in these answers.

## Computed results

```
lattice constant a (rough): 0.421 nm
O-H height d (rough): 0.096 nm
band gap Eg (rough): 7.8 eV
static permittivity epsr (rough): 9.8
cell area A: 0.0767 nm2
plane spacing h: 0.1215 nm
charge density of 1e per cell: 208.8 uC/cm2
K = e h/(eps0 A): 28.65 V
bare unscreened mean field: 2358 MV/cm
bare field divided by epsr: 241 MV/cm
rise per Mg-O pair, formula 2K: 57.31 V
rise per pair, bare, ion sum: 57.31 V
rise per pair, half hydroxyl, ion sum: 28.65 V
rise per pair, full hydroxyl, ion sum: 0.0000 V
surface step, formula (unscreened): -8.31 V
surface step, ion sum (unscreened): -8.31 V
Madelung constant, cubic sum: 1.74757
O minus Mg site potential, slab: 47.82 V
O minus Mg site potential, bulk: 47.82 V
rise per pair, outer gap 10% shorter: 0.0000 V
surface step, outer gap 10% shorter: -11.17 V
outer charge needed for gaps 1.5h, 0.5h: 0.50 e
rise per pair with that charge: 0.0000 V
tight-binding hopping Mg-O: 1.0 eV
tight-binding hopping O-H: 3.0 eV
tight-binding H level above O level: 9.8 eV
covalent model, bulk Mg charge: 1.876 e
covalent model, end charge, bare O face: -1.00000 e
covalent model, end charge, OH face: 0.00000 e
end charge, inversion symmetry broken: -0.9581 e
gap of hydroxylated slab, 12 Mg planes: 7.80 eV
bare slab, 6 pairs, total drop: 8.30 V
bare slab, 6 pairs, end charge left: -0.0263 e
bare slab, 12 pairs, total drop: 8.23 V
bare slab, 12 pairs, end charge left: -0.0125 e
thickness at which the gap closes: 0.32 nm
film thickness: 5.0 nm
V1 of the film: 120.3 eV
electrons moved per cell in the film: 0.935
electronic compensation energy per cell: 7.55 eV
water temperature: 500 K
water pressure: 0.1 Torr
rotational partition function, classical: 93.2
rotational partition function, level sum: 94.0
price of one H2O from the gas: 1.28 eV
neglected water vibration: 0.43 meV
breakdown field (rough): 10 MV/cm
missing OH fraction reaching breakdown: 4.2 %
thermal carrier factor exp(-Eg/2kT): 4.9e-40
```
